# Radial pattern shift when a bowed silicon wafer is flattened: verification in Python

```python
"""Flattening a spherically bowed wafer: radial shift of its surface pattern.

Result under test: with no net in-plane force, a mark on a face at radius r
moves by h*B*r/R^2 (edge: h*B/R) relative to the free bowed wafer, outward on
the concave face and inward on the convex face.
h thickness, R radius, B bow (centre height relative to edge plane),
kappa curvature, nu Poisson ratio, E Young modulus.
Also tested: mid-plane stretching B^2/(2R) at the edge, the doubled shift for
a lower face that cannot slide, the effect of an unsupported rim, the shift
left by a film deposited after printing, and gravity sag on an edge ring.
Elastic, thermal and density values are rough values for silicon.
"""
import numpy as np
from scipy.constants import g as gravity

h, R, B = 775e-6, 0.150, 10e-6          # m
E, nu = 130e9, 0.28                     # Pa, dimensionless (rough)
alpha, density = 2.6e-6, 2330.0         # 1/K, kg/m^3 (rough)
nm = 1e-9

kappa = 2 * B / R**2
edge_shift = h * B / R
rho = (R**2 + B**2) / (2 * B)           # exact sphere radius
assert abs(rho - np.sqrt(rho**2 - R**2) - B) < 1e-6 * B
assert abs(kappa * rho - 1) < 1e-6


def quadratic_shape(x):
    """Values and slopes of the three quadratic shape functions on [-1, 1]."""
    return (np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]),
            np.array([x - 0.5, -2 * x, x + 0.5]))


def with_midpoints(edges):
    nodes = np.empty(2 * len(edges) - 1)
    nodes[::2] = edges
    nodes[1::2] = (edges[1:] + edges[:-1]) / 2
    return nodes


def flatten_elastic(poisson, held=False, overhang_mm=0.0):
    """Axisymmetric 3D elasticity, lengths in mm, modulus scaled to one.

    The lower face is moved vertically by -kappa*r^2/2 (bowl made flat).
    Returns node radii in m and radial displacements of upper and lower
    face in m. held=True also forbids radial motion of the lower face.
    """
    r_edges = np.concatenate([np.arange(0, 141, 10.0),
                              [142.0, 143.0, 144.0, 144.5],
                              np.arange(145, 150.01, 0.25)])
    z_edges = np.linspace(-h * 500, h * 500, 5)
    r_nodes, z_nodes = with_midpoints(r_edges), with_midpoints(z_edges)
    nr, nz = len(r_nodes), len(z_nodes)
    lam = poisson / ((1 + poisson) * (1 - 2 * poisson))
    shear = 1 / (2 * (1 + poisson))
    C = np.zeros((4, 4))
    C[:3, :3] = lam
    C[np.arange(3), np.arange(3)] += 2 * shear
    C[3, 3] = shear
    K = np.zeros((2 * nr * nz, 2 * nr * nz))
    points, weights = np.polynomial.legendre.leggauss(3)
    for i in range(len(r_edges) - 1):
        dr = r_edges[i + 1] - r_edges[i]
        for j in range(len(z_edges) - 1):
            dz = z_edges[j + 1] - z_edges[j]
            ids = np.array([(2 * i + a) * nz + 2 * j + b
                            for a in range(3) for b in range(3)])
            dofs = np.concatenate([2 * ids, 2 * ids + 1])
            Ke = np.zeros((18, 18))
            for x, wx in zip(points, weights):
                Nr, dNr = quadratic_shape(x)
                radius = r_edges[i] + dr * (x + 1) / 2
                for y, wy in zip(points, weights):
                    Nz, dNz = quadratic_shape(y)
                    N = np.outer(Nr, Nz).ravel()
                    N_r = np.outer(dNr, Nz).ravel() * 2 / dr
                    N_z = np.outer(Nr, dNz).ravel() * 2 / dz
                    S = np.zeros((4, 18))
                    S[0, :9] = N_r
                    S[1, :9] = N / radius
                    S[2, 9:] = N_z
                    S[3, :9] = N_z
                    S[3, 9:] = N_r
                    Ke += S.T @ C @ S * radius * wx * wy * dr * dz / 4
            K[np.ix_(dofs, dofs)] += Ke
    fixed = {}
    for b in range(nz):
        fixed[2 * b] = 0.0                       # symmetry axis
    for a, radius in enumerate(r_nodes):
        if radius <= 150.0 - overhang_mm + 1e-9:
            fixed[2 * a * nz + 1] = -kappa * 1e-3 * radius**2 / 2
            if held:
                fixed[2 * a * nz] = 0.0
    known = np.array(sorted(fixed))
    values = np.array([fixed[k] for k in known])
    free = np.setdiff1d(np.arange(len(K)), known)
    u = np.zeros(len(K))
    u[known] = values
    u[free] = np.linalg.solve(K[np.ix_(free, free)],
                              -K[np.ix_(free, known)] @ values)
    radial = u[::2].reshape(nr, nz) * 1e-3
    return r_nodes * 1e-3, radial[:, -1], radial[:, 0]


# Bending shift from elasticity without any plate assumption
radii, top, bottom = flatten_elastic(nu)
half = int(np.argmin(abs(radii - R / 2)))
expected_half = h * B * radii[half] / R**2
assert abs(top[half] / expected_half - 1) < 2e-3
assert abs(bottom[half] / expected_half + 1) < 2e-3
# a free edge disturbs a zone of width about h: allow a few h/R there
assert abs(top[-1] / edge_shift - 1) < 5 * h / R
_, top_other, _ = flatten_elastic(0.10)
assert abs(top_other[half] / expected_half - 1) < 2e-3

# Lower face unable to slide: doubled shift
_, top_held, _ = flatten_elastic(nu, held=True)
assert abs(top_held[half] / (2 * expected_half) - 1) < 2e-3

# Unsupported rim: loss of edge shift per unit overhang
_, top_2mm, _ = flatten_elastic(nu, overhang_mm=2.0)
_, top_4mm, _ = flatten_elastic(nu, overhang_mm=4.0)
rim_slope = (1 + nu) * kappa * h / 2
rim_slope_elastic = (top_2mm[-1] - top_4mm[-1]) / 2e-3
assert abs(rim_slope_elastic / rim_slope - 1) < 0.05   # narrow-rim limit
rim_loss = top[-1] - top_2mm[-1]
assert 0 < rim_loss < 0.05 * edge_shift


# Mid-plane stretching from the exact metric of the spherical cap
def stretch_by_energy(poisson, fractions):
    arc = rho * np.arcsin(R / rho)
    x, weight = np.polynomial.legendre.leggauss(40)
    t = (x + 1) / 2
    s = arc * t
    powers = np.array([1, 3, 5])[:, None]
    e_r = powers * t**(powers - 1) / arc
    e_t = t**powers / (rho * np.sin(s / rho))
    mismatch = -2 * np.sin(s / (2 * rho))**2
    area = weight * rho * np.sin(s / rho)
    A = ((e_r * area) @ e_r.T + (e_t * area) @ e_t.T
         + poisson * ((e_r * area) @ e_t.T + (e_t * area) @ e_r.T))
    b = -((e_r + poisson * e_t) * area) @ mismatch
    return np.linalg.solve(A, b) @ np.asarray(fractions)**powers


edge_stretch = B**2 / (2 * R)
for poisson in (0.0, 0.28, 0.45):
    fractions = np.array([0.5, 0.8, 1.0])
    r = fractions * R
    formula = kappa**2 * ((3 - poisson) * r**3
                          - (1 - poisson) * R**2 * r) / 16
    numeric = stretch_by_energy(poisson, fractions)
    assert np.allclose(numeric, formula, rtol=1e-4, atol=1e-5 * edge_stretch)
    assert abs(numeric[-1] / edge_stretch - 1) < 1e-4
U_edge = stretch_by_energy(nu, [1.0])[0]
concave = R + U_edge - (rho - h / 2) * R / rho
convex = R + U_edge - (rho + h / 2) * R / rho
assert abs(concave - (edge_shift + edge_stretch)) < 1e-3 * nm
assert abs(convex - (-edge_shift + edge_stretch)) < 1e-3 * nm

# Film deposited after printing: minimise the energy of the layered plate
film = 1e-6                              # film thickness, m
z1, z2 = h / 2, h / 2 + film
I0 = h + film
I1 = (z2**2 - z1**2) / 2
I2 = h**3 / 12 + (z2**3 - z1**3) / 3
# strain = e0 - curvature*z; the film has an extra unit tensile strain
e0, curvature = np.linalg.solve([[I0, -I1], [-I1, I2]], [-film, I1])
scale = kappa / curvature                # film strain giving the stated bow
free_film = scale * (e0 - curvature * h / 2) * R
flat_film = -scale * film / I0 * R
# finite film thickness gives corrections of a few film/h
assert abs(free_film / (-4 * edge_shift / 3) - 1) < 0.01
assert abs(flat_film / (-edge_shift / 3) - 1) < 0.01
assert abs((flat_film - free_film) / edge_shift - 1) < 0.01
biaxial = E / (1 - nu)
film_force = biaxial * kappa * h**2 / 6
assert abs(film_force / (biaxial * scale * film) - 1) < 0.01

# Gravity sag on a ring at the edge: plate energy against closed formula
D = E * h**3 / (12 * (1 - nu**2))
load = density * gravity * h
sag = (5 + nu) * load * R**4 / (64 * (1 + nu) * D)
x, weight = np.polynomial.legendre.leggauss(12)
x, weight = (x + 1) / 2, weight / 2
w = np.array([1 - x**2, 1 - x**4, 1 - x**6])
k_r = np.array([-2 + 0 * x, -12 * x**2, -30 * x**4])
k_t = np.array([-2 + 0 * x, -4 * x**2, -6 * x**4])
m = weight * x
A = ((k_r * m) @ k_r.T + (k_t * m) @ k_t.T
     + nu * ((k_r * m) @ k_t.T + (k_t * m) @ k_r.T))
sag_energy = np.linalg.solve(A, (w * m).sum(axis=1)).sum() * load * R**4 / D
assert abs(sag_energy / sag - 1) < 1e-8

thermal = alpha * R                      # edge shift per kelvin, m/K
print(f"thickness h = {h*1e6:.0f} um")
print(f"radius R = {R*1e3:.0f} mm")
print(f"bow B = {B*1e6:.0f} um")
print(f"Young modulus (rough) = {E/1e9:.0f} GPa")
print(f"Poisson ratio (rough) = {nu:.2f}")
print(f"thermal expansion (rough) = {alpha*1e6:.1f} ppm/K")
print(f"density (rough) = {density:.0f} kg/m^3")
print(f"curvature = {kappa:.3e} 1/m")
print(f"radius of curvature = {1/kappa:.0f} m")
print(f"magnification = {kappa*h/2*1e6:.4f} ppm")
for r in (0.05, 0.10, 0.15):
    print(f"bending shift at r = {r*1e3:.0f} mm: {h*B*r/R**2/nm:.2f} nm")
print(f"elasticity, sliding, r = 75 mm: {top[half]/nm:.3f} nm")
print(f"formula, sliding, r = 75 mm: {expected_half/nm:.3f} nm")
print(f"elasticity, sliding, edge: {top[-1]/nm:.2f} nm")
print(f"mid-plane stretching at edge = {edge_stretch/nm:.3f} nm")
print(f"stretching / bending = {100*B/(2*h):.2f} %")
print(f"concave face, edge, with stretching = {concave/nm:+.2f} nm")
print(f"convex face, edge, with stretching = {convex/nm:+.2f} nm")
print(f"biaxial modulus = {biaxial/1e9:.0f} GPa")
print(f"surface stress when flat = {biaxial*kappa*h/2/1e3:.0f} kPa")
print(f"held lower face, formula, edge = {2*edge_shift/nm:.1f} nm")
print(f"held lower face, elasticity, edge = {top_held[-1]/nm:.1f} nm")
print(f"rim loss per mm overhang, formula = {rim_slope*1e-3/nm:.3f} nm")
print(f"rim loss per mm, elasticity = {rim_slope_elastic*1e-3/nm:.3f} nm")
print(f"loss at edge for 2 mm overhang = {rim_loss/nm:.2f} nm")
print(f"film force giving this bow = {film_force:.1f} N/m")
print(f"film stress at 1 um thickness = {film_force/film/1e6:.1f} MPa")
print(f"film case, free, edge, formula = {-4*edge_shift/3/nm:.1f} nm")
print(f"film case, flat, edge, formula = {-edge_shift/3/nm:.1f} nm")
print(f"film case, free, edge, layered plate = {free_film/nm:.1f} nm")
print(f"film case, flat, edge, layered plate = {flat_film/nm:.1f} nm")
print(f"plate stiffness D = {D:.2f} N m")
print(f"weight per area = {load:.1f} Pa")
print(f"gravity sag on edge ring = {sag*1e6:.0f} um")
print(f"thermal edge shift for 1 K = {thermal/nm:.0f} nm")
print(f"temperature equal to bending shift = {edge_shift/thermal:.3f} K")
print("success")
```

Running it gives:

```
thickness h = 775 um
radius R = 150 mm
bow B = 10 um
Young modulus (rough) = 130 GPa
Poisson ratio (rough) = 0.28
thermal expansion (rough) = 2.6 ppm/K
density (rough) = 2330 kg/m^3
curvature = 8.889e-04 1/m
radius of curvature = 1125 m
magnification = 0.3444 ppm
bending shift at r = 50 mm: 17.22 nm
bending shift at r = 100 mm: 34.44 nm
bending shift at r = 150 mm: 51.67 nm
elasticity, sliding, r = 75 mm: 25.833 nm
formula, sliding, r = 75 mm: 25.833 nm
elasticity, sliding, edge: 51.41 nm
mid-plane stretching at edge = 0.333 nm
stretching / bending = 0.65 %
concave face, edge, with stretching = +52.00 nm
convex face, edge, with stretching = -51.33 nm
biaxial modulus = 181 GPa
surface stress when flat = 62 kPa
held lower face, formula, edge = 103.3 nm
held lower face, elasticity, edge = 102.5 nm
rim loss per mm overhang, formula = 0.441 nm
rim loss per mm, elasticity = 0.445 nm
loss at edge for 2 mm overhang = 0.85 nm
film force giving this bow = 16.1 N/m
film stress at 1 um thickness = 16.1 MPa
film case, free, edge, formula = -68.9 nm
film case, flat, edge, formula = -17.2 nm
film case, free, edge, layered plate = -68.9 nm
film case, flat, edge, layered plate = -17.3 nm
plate stiffness D = 5.47 N m
weight per area = 17.7 Pa
gravity sag on edge ring = 106 um
thermal edge shift for 1 K = 390 nm
temperature equal to bending shift = 0.132 K
success
```
